# D3 Coordination Numbers and C6 Interpolation without Weight Underflow

## Definitions and conventions

Hartree atomic units are used. Atom $A$ has covalent radius $r_A$, and $R_{AB}$ is the distance between atoms $A$ and $B$. With $S=r_A+r_B$, the D3 fractional coordination number is

$$
\mathrm{CN}_A=\sum_{B\neq A} f(R_{AB}),\qquad
f(R)=\frac{1}{1+e^{-t}},\qquad
t=k_1\left(\frac{k_2S}{R}-1\right),
$$

with $k_1=16$ and $k_2=4/3$. The factor $k_2$ must not also be contained in the radii. For real elements D3 uses tabulated single-bond radii, with those of metals reduced by 10%.

Each element has a list of reference systems in which its coordination number is known. Let these numbers be $x_i$ for atom $A$ and $y_j$ for atom $B$, and let $C_{ij}$ be the dispersion coefficient of the reference pair. The coefficient for the actual pair is

$$
C_6=\frac{\sum_{ij}L_{ij}C_{ij}}{\sum_{ij}L_{ij}},\qquad
L_{ij}=e^{-k_3[(q_A-x_i)^2+(q_B-y_j)^2]},\qquad k_3=4, \tag{1}
$$

where $q_A=\mathrm{CN}_A$ and $q_B=\mathrm{CN}_B$. Padding entries that mark absent references must be removed before these sums are formed.

Every $L_{ij}$ is positive, so (1) is a weighted mean and is finite for all finite $q_A,q_B$. In double precision, however, all the $L_{ij}$ can round to zero, and the quotient becomes $0/0$. The fault lies in the evaluation, and it can be removed without changing (1).

## The counting function

Setting $f=p$ gives $e^{-t}=(1-p)/p$, hence $t=\ln[p/(1-p)]$. Solving the definition of $t$ for $R$ gives

$$
R_p=\frac{k_2S}{1+\ln[p/(1-p)]/k_1}.
$$

For $r_A=r_B=2$ bohr, $k_2S=5.333$ bohr. The count is 0.9 at 4.689 bohr, 0.5 at 5.333 bohr and 0.1 at 6.182 bohr. A neighbour is thus switched off smoothly over about 1.5 bohr.

For $R>0$ the exponent $-t$ is less than $k_1=16$, so $e^{-t}$ cannot overflow. At small $R$ it may underflow, which correctly gives $f=1$.

At large distance $f$ does not vanish:

$$
f(\infty)=\frac{1}{1+e^{k_1}}=1.125\times10^{-7}.
$$

In an infinite crystal the sum therefore diverges, and a cutoff is part of the definition of CN. If $n$ is the number of atoms per volume, replacing the distant lattice points by a uniform density gives the growth between two large cutoffs,

$$
\Delta\mathrm{CN}\simeq4\pi n\int_{R_1}^{R_2}R^2f(R)\,dR .
$$

Once $f$ has reached its limit, this grows as the cutoff volume. The limit is approached slowly. For $e^{-t}\gg1$ one has $f\simeq e^{t}=e^{-k_1}e^{k_1k_2S/R}$, and with $k_2S=5.333$ bohr the second factor is still 8.4 at 40 bohr.

## Separating the two atoms

If the table contains every pair $(i,j)$, the Gaussian factorizes as $L_{ij}=g_ih_j$, with

$$
g_i=e^{-k_3(q_A-x_i)^2},\qquad h_j=e^{-k_3(q_B-y_j)^2}.
$$

The denominator of (1) is then $(\sum_i g_i)(\sum_j h_j)$. Dividing each factor by its own sum gives

$$
C_6=\sum_{ij}w_iv_jC_{ij},\qquad
w_i=\frac{g_i}{\sum_k g_k},\qquad v_j=\frac{h_j}{\sum_k h_k}. \tag{2}
$$

If individual pairs are missing, the denominator in general does not factorize. One then divides all the $L_{ij}$ by the largest one present, by subtracting the smallest value of $k_3[(q_A-x_i)^2+(q_B-y_j)^2]$ from all of them before exponentiating. This is the pair form of the scaling derived below.

## Where the direct evaluation fails

The smallest positive double-precision number is $2^{-1074}$. With rounding to nearest, a positive result below half of it, $2^{-1075}$, becomes zero. Hence $e^{-E}$ is lost when

$$
E>1075\ln2=745.13 .
$$

Let $d_A$ and $d_B$ be the distances of $q_A$ and $q_B$ from their nearest references. The largest $L_{ij}$ has exponent $k_3(d_A^2+d_B^2)$. When that term is lost, all the others are lost too. The direct quotient is therefore $0/0$ when

$$
d_A^2+d_B^2>\frac{745.13}{4}.
$$

If one atom sits on a reference, the other fails at $d=\sqrt{745.13/4}=13.65$. If both are equally displaced, $2d^2$ replaces $d^2$, and failure sets in at $d=13.65/\sqrt2=9.65$.

Accuracy suffers slightly earlier. Below $2^{-1022}$, that is for $E>1022\ln2=708.4$, numbers are stored with the fixed spacing $2^{-1074}$. Rounding then causes an absolute error of up to $2^{-1075}$ in each term, and its size relative to the term grows as the term shrinks.

Using (2) with unscaled $g_i$ avoids multiplying two small numbers, but each atomic sum still vanishes at $d=13.65$.

## Scaling by the nearest reference

Let $x_n$ be the reference nearest to $q$. Multiplying all the $g_i$ by the same factor $e^{k_3(q-x_n)^2}$ leaves $w_i$ unchanged. The scaled Gaussians are $u_i=e^{-E_i}$ with

$$
E_i=k_3[(q-x_i)^2-(q-x_n)^2].
$$

Write the difference of squares as a difference times a sum. The difference is $(q-x_i)-(q-x_n)=x_n-x_i$, and the sum is $2q-x_i-x_n$. Thus

$$
E_i=k_3(x_n-x_i)(2q-x_i-x_n)\ge0,\qquad
w_i=\frac{e^{-E_i}}{\sum_k e^{-E_k}}. \tag{3}
$$

The inequality holds because $x_n$ is nearest. Since $E_n=0$, one term equals 1 and no term exceeds 1. For $N$ references the denominator lies between 1 and $N$, so division by zero is impossible as long as $x_n$ is identified correctly. In double precision the rounded distances $|q-x_i|$ fail to do so only at unphysically large $q$, of order $10^{15}$ for references 0.1 apart. A term may still underflow, but it is then below $2^{-1075}$ beside a term equal to 1. If two references are equally near, either may serve as $x_n$: the exponent of the other is zero as well.

The complete interpolation, with the derivatives obtained further below, is short:

```python
import numpy as np

def weights(q, refs, k3=4.0):
    near = refs[np.argmin(np.abs(q - refs))]
    u = np.exp(-k3 * (near - refs) * (2*q - refs - near))
    return u / u.sum()

def c6_pair(qa, qb, x, y, table, k3=4.0):
    w, v = weights(qa, x, k3), weights(qb, y, k3)
    row, col = table @ v, w @ table
    c6 = w @ row
    da = 2*k3 * np.sum(w * (x - w @ x) * (row - c6))
    db = 2*k3 * np.sum(v * (y - v @ y) * (col - c6))
    return c6, da, db
```

Here `x` and `y` are arrays of reference coordination numbers, and `table[i, j]` is $C_{ij}$.

### Rounding error of the weights

Let $\epsilon=2^{-53}$ be the unit roundoff, $\Delta=|x_n-x_i|$ and $s=|2q-x_i-x_n|$, so that $E_i=k_3\Delta s$. Multiplication by 2 or by $k_3=4$ is exact. Three roundings, those of $x_n-x_i$, of the last subtraction in $2q-x_i-x_n$ and of the product, each contribute at most $\epsilon E_i$ to first order. The intermediate subtraction $2q-x_i$ has an absolute error of at most

$$
\epsilon|2q-x_i|\le\epsilon(s+x_n),
$$

because $2q-x_i=(2q-x_i-x_n)+x_n$ and $x_n\ge0$. Multiplied by $k_3\Delta$, it contributes at most $\epsilon(E_i+k_3\Delta x_n)$. Altogether

$$
|\delta E_i|\le\epsilon(4E_i+k_3\Delta x_n).
$$

Since $|\delta u_i|\simeq u_i|\delta E_i|$, and $Ee^{-E}$ has its maximum $1/e$ at $E=1$,

$$
|\delta u_i|\lesssim\epsilon\left(\frac4e+k_3\Delta x_n\right),
$$

apart from the rounding of the exponential itself. This bound does not grow with $q$. Forming the two squares separately and subtracting them would leave an error of order $\epsilon k_3(q-x_i)^2$ in $E_i$, and hence of order $\epsilon k_3(q-x_i)^2e^{-E_i}$ in $u_i$. For fixed distinct references this also decays at large $q$. It can greatly exceed the bound above only where $k_3(q-x_i)^2u_i\gg1$, that is, where $q$ is far from both references while $u_i$ is still not small compared with $1/[k_3(q-x_i)^2]$. This can happen for closely spaced references. Near the midpoint of a wide gap, where $(q-x_i)^2\simeq\Delta^2/4$, it happens only if $x_n\ll\Delta/4$, because the bound itself contains the term $k_3\Delta x_n$.

## Limits of the interpolation

For distinct references and $q$ above the largest one, $x_n$, equation (3) gives

$$
\frac{w_i}{w_n}=e^{-k_3(x_n-x_i)(2q-x_i-x_n)} .
$$

Every other weight decays exponentially as $q$ grows. Let $m$ denote the nearest reference of $B$. Because the weights sum to 1,

$$
C_6-C_{nm}=\sum_{ij}w_iv_j(C_{ij}-C_{nm}).
$$

The term $(n,m)$ is zero and the remaining weights sum to $1-w_nv_m$, so

$$
|C_6-C_{nm}|\le(1-w_nv_m)\max_{ij}|C_{ij}-C_{nm}|.
$$

When both atoms are far above their references, $C_6$ tends to the value for the last reference pair. This is constant extrapolation. It is numerically sound, but it carries no information about how the polarizability changes beyond the last reference. If that matters, a further reference is needed.

Being far from all references does not imply that a single one survives. Take two neighbouring references a distance $\Delta$ apart, with midpoint $c$. The ratio of the upper to the lower weight is $e^{2k_3\Delta(q-c)}$. It equals $1/9$ and $9$ at $q-c=\mp\ln9/(2k_3\Delta)$, so, with other references negligible, the upper weight rises from 0.1 to 0.9 over the width

$$
\delta q=\frac{\ln 9}{k_3\Delta}.
$$

This is 0.55 for $\Delta=1$ and 0.27 for $\Delta=2$. A wider gap gives a sharper step.

An extreme case shows the numerical consequence. Let $A$ have references at 0 and 40 with coefficients 480 and 300 hartree bohr$^6$, and let $B$ sit on its single reference. At $q_A=20$ both exponents in (1) are $4\times20^2=1600$, and the direct quotient is $0/0$. The scaled weights are $1/2$ each, giving $C_6=390$ hartree bohr$^6$. Selecting one nearest reference would give 480 or 300.

## Derivatives

Forces need $\partial C_6/\partial q$. From $dg_i/dq=-2k_3(q-x_i)g_i$ and the quotient rule,

$$
\frac{dw_i}{dq}=-2k_3w_i\left[(q-x_i)-\sum_kw_k(q-x_k)\right]
=2k_3w_i(x_i-\bar x),
$$

where $\bar x=\sum_kw_kx_k$; the two terms in $q$ cancel because $\sum_kw_k=1$. With $\rho_i=\sum_jv_jC_{ij}$ we have $C_6=\sum_iw_i\rho_i$, and so

$$
\frac{\partial C_6}{\partial q_A}
=2k_3\sum_iw_i(x_i-\bar x)\rho_i
=2k_3\sum_iw_i(x_i-\bar x)(\rho_i-C_6). \tag{4}
$$

Subtracting $C_6$ changes nothing algebraically, since $\sum_iw_i(x_i-\bar x)=0$. Numerically it helps when one weight dominates: a rounding error in $\bar x$ is then multiplied by the small difference $\rho_n-C_6$ instead of by $\rho_n$. The derivative for $B$ follows by exchanging the roles of the atoms.

For the counting function, $df/dt=f(1-f)$ and $dt/dR=-k_1k_2S/R^2$, hence

$$
f'(R)=-\frac{k_1k_2S}{R^2}f(1-f).
$$

The gradient with respect to the position $\mathbf X_K$ of any atom $K$ is

$$
\frac{\partial C_6}{\partial\mathbf X_K}
=\frac{\partial C_6}{\partial q_A}\frac{\partial q_A}{\partial\mathbf X_K}
+\frac{\partial C_6}{\partial q_B}\frac{\partial q_B}{\partial\mathbf X_K}. \tag{5}
$$

It includes atoms $K$ outside the pair, because they alter the coordination numbers.

## A model element

Let a model element X have $r=2$ bohr and references at CN = 0, 1, 2, 4. Each reference has a one-pole polarizability $\alpha_i(iu)=\alpha_i\omega_i^2/(\omega_i^2+u^2)$, with $\alpha=40,30,24,20$ bohr$^3$ and $\omega=0.40,0.45,0.50,0.55$ hartree. The Casimir–Polder formula is

$$
C_{ij}=\frac3\pi\int_0^\infty\alpha_i(iu)\alpha_j(iu)\,du .
$$

For $a\ne b$, partial fractions give

$$
\int_0^\infty\frac{du}{(a^2+u^2)(b^2+u^2)}
=\frac{\pi}{2}\,\frac{1/a-1/b}{b^2-a^2}
=\frac{\pi}{2ab(a+b)},
$$

and the case $a=b$ follows by continuity. Therefore

$$
C_{ij}=\frac32\,\frac{\alpha_i\alpha_j\omega_i\omega_j}{\omega_i+\omega_j}.
$$

Labelling the entries by coordination number, the ones that matter most below are $C_{11}=303.75$, $C_{12}=255.79$, $C_{22}=216.00$, $C_{24}=188.57$ and $C_{44}=165.00$ hartree bohr$^6$.

### A trimer inside the reference range

Place atoms 0, 1 and 2 at $(0,0)$, $(4,0)$ and $(0,5)$ bohr. The counts at 4, 5 and $\sqrt{41}=6.403$ bohr are 0.9952, 0.7440 and 0.0646. Hence

$$
\mathrm{CN}_0=0.9952+0.7440=1.7392,\qquad
\mathrm{CN}_1=0.9952+0.0646=1.0598 .
$$

For atom 0 the nearest reference is 2. The reference at 1 has $E=4(2-1)(3.4783-3)=1.913$ and $u=0.1476$. The other two are negligible at this precision, so the weights of references 1 and 2 are $0.1476/1.1476=0.1286$ and $0.8714$. For atom 1, references 0, 1 and 2 have weights 0.0109, 0.9607 and 0.0284.

Averaging over atom 1 gives $\rho_1=303.23$ and $\rho_2=255.36$ hartree bohr$^6$, and

$$
C_6=0.1286\times303.23+0.8714\times255.36\simeq261.5\ \text{hartree bohr}^6 .
$$

With two dominant references, (4) reduces to $2k_3w_1w_2(\rho_2-\rho_1)$ for unit spacing:

$$
\frac{\partial C_6}{\partial q_0}\simeq8(0.1286)(0.8714)(-47.87)=-42.9\ \text{hartree bohr}^6 .
$$

The sign reflects the table, in which $C_6$ falls as coordination rises. The full sum for atom 1 gives $-14.96$ hartree bohr$^6$.

Now move atom 2 along $y$. The slopes are $f'(5)=-0.6502$ and $f'(6.403)=-0.1257$ bohr$^{-1}$, and the direction cosine of the longer distance is $5/6.403=0.7809$. Equation (5) gives

$$
\frac{\partial C_6}{\partial y_2}
=(-42.93)(-0.6502)+(-14.96)(-0.1257)(0.7809)
=29.4\ \text{hartree bohr}^5 .
$$

Removing the third atom lowers both coordination numbers and raises the coefficient of pair 0–1.

### A dense lattice outside the reference range

Now put X on an fcc lattice with cubic constant $a=5.5$ bohr. The 12 nearest neighbours, at 3.89 bohr, contribute 11.97 to CN. The 6 second neighbours, at 5.5 bohr, lie near the midpoint of the counting function and contribute 2.29. The 24 third neighbours contribute 0.83. Direct summation over all lattice points within 40 bohr gives CN = 15.276. This lattice is denser than an ordinary fcc metal: its nearest-neighbour distance is $0.97S$, whereas Cu, Al and Ca have about $1.27S$ with the reduced metal radii and CN of about 8 to 9. Values of the present size arise for large cations in ionic crystals, about 18 for Cs in CsCl.

Every atom is therefore $15.276-4=11.276$ above the last reference. The smallest atomic exponent is $4\times11.276^2=508.6$, and the corresponding Gaussian, $1.3\times10^{-221}$, is representable. The pair exponent is twice as large, 1017.1, and exceeds 745.13. Both sums in (1) are then zero in double precision.

Equation (3) gives the reference at 2 the weight

$$
e^{-4\times2\times(30.552-6)}=e^{-196.4}=5.0\times10^{-86}.
$$

Hence $C_6=165.0$ hartree bohr$^6$, or 9.51 J nm$^6$ mol$^{-1}$, the value of the CN = 4 pair. The derivative with respect to one coordination number is

$$
8(5.0\times10^{-86})(2-4)(188.57-165.00)
=-1.9\times10^{-83}\ \text{hartree bohr}^6,
$$

so the coordination dependence contributes practically no force.

The same lattice shows the effect of the CN cutoff. Extending it from 40 to 80 bohr raises CN by 0.0208, and numerical quadrature of the density integral gives the same value to three digits. Here the change is harmless because $C_6$ is saturated. For an atom with the trimer slope of $-42.9$ hartree bohr$^6$, it would shift $C_6$, to first order, by $-0.9$ hartree bohr$^6$, or 0.3% of the trimer value; evaluating (1) with $\mathrm{CN}_0$ raised by 0.0208 gives $-0.84$ hartree bohr$^6$, and raising $\mathrm{CN}_1$ by the same amount as well gives $-1.16$ hartree bohr$^6$. The cutoff must therefore be kept fixed when energies are compared.

## Two faulty repairs

Adding a small constant to the denominator of (1) prevents the division error but gives the wrong limit. In the lattice, $0/(0+10^{-300})=0$: the dispersion energy of the pair disappears without warning.

Another repair switches to the nearest reference pair when $\sum_{ij}L_{ij}$ falls below a threshold such as $10^{-99}$. This is accurate if one reference pair already dominates there, but closely spaced references violate that condition. Move the references of X to 0, 1, 3.9 and 4.0, keep the table, and let both atoms have the same $q$. Numerical root finding places the threshold at $q=9.338$. The ratio of the weights at 3.9 and 4.0 is then

$$
e^{-4(0.1)(18.677-7.9)}=e^{-4.311}=0.0134 .
$$

The interpolated coefficient is 165.63 hartree bohr$^6$ and the switched one 165.00. The jump of 0.63 hartree bohr$^6$, about 0.4%, makes the energy discontinuous in the atomic positions. Equation (3) needs no threshold and remains smooth there.
